# Firsov inversion of a deflection function at one energy: a program that tests the result

```python
"""
Firsov inversion: a classical deflection function theta(b) at ONE energy E
gives the repulsive potential V(r) wherever V < E:
    g(y) = (1/pi) * integral_y^inf theta(b) db / sqrt(b^2 - y^2)
    r = y exp(g),   V = E (1 - exp(-2 g))
b: impact parameter, theta: centre-of-mass deflection, E: relative kinetic
energy, y = r sqrt(1 - V/E). Lengths in nm, energies in eV, angles in rad.
Synthetic data: Cu on Ta with the ZBL universal screened-Coulomb potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# ---------------- model parameters ----------------
Z_ION, Z_TARGET = 29, 73
M_ION, M_TARGET = 63.546, 180.948            # atomic mass units
E_LAB = 1000.0                               # eV
E_CM = E_LAB * M_TARGET / (M_ION + M_TARGET)
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
STRENGTH = Z_ION * Z_TARGET * COULOMB
SCREEN = 0.8854 * BOHR / (Z_ION**0.23 + Z_TARGET**0.23)
WEIGHTS = (0.1818, 0.5099, 0.2802, 0.02817)
RATES = (3.2, 0.9423, 0.4029, 0.2016)
B_MAX = 0.30                                 # last tabulated b
B_END = 1.5                                  # end of numerical integration


def zbl(r):
    return STRENGTH / r * sum(c * np.exp(-d * r / SCREEN)
                              for c, d in zip(WEIGHTS, RATES))


def zbl_slope(r):
    return -zbl(r) / r - STRENGTH / r * sum(
        c * d / SCREEN * np.exp(-d * r / SCREEN)
        for c, d in zip(WEIGHTS, RATES))


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


ANGLE_X, ANGLE_W = unit_gauss(200)
T_X, T_W = unit_gauss(400)


def turning_point(b, potential, energy):
    """Largest r with r^2 (1 - V/E) = b^2, by bisection."""
    low, high = np.full(b.shape, 1e-4), b + 1.0
    for _ in range(60):
        mid = 0.5 * (low + high)
        inside = mid**2 * (1 - potential(mid) / energy) < b**2
        low = np.where(inside, mid, low)
        high = np.where(inside, high, mid)
    return 0.5 * (low + high)


def deflection(b, potential, energy):
    """Deflection from the orbit integral, with r = r0 / sin(alpha)."""
    b = np.asarray(b, dtype=float)
    flat = b.ravel()
    r0 = turning_point(flat, potential, energy)
    alpha = 0.5 * np.pi * ANGLE_X
    r = r0[:, None] / np.sin(alpha)
    q = (potential(r0)[:, None] - potential(r)) / (
        energy * (flat / r0)[:, None]**2 * np.cos(alpha)**2)
    integrand = -np.expm1(-0.5 * np.log1p(q))
    return (np.pi * (integrand @ ANGLE_W)).reshape(b.shape)


def fit_table(b, theta, use_tail=True):
    """Continuous theta(b): spline of ln(theta), screened tail beyond."""
    spline = CubicSpline(b, np.log(theta))
    far = b >= 0.8 * b[-1] - 1e-9
    slope, level = np.polyfit(b[far], np.log(theta[far] * np.sqrt(b[far])), 1)

    def theta_of_b(x):
        inner = np.exp(spline(np.minimum(x, b[-1])))
        outer = np.exp(level + slope * x) / np.sqrt(x) if use_tail else 0.0
        return np.where(x <= b[-1], inner, outer)
    return theta_of_b


def firsov(y, theta_of_b, energy=E_CM):
    """Return g, r, V for each y, using b = y cosh(t)."""
    y = np.atleast_1d(np.asarray(y, dtype=float))
    t_end = np.arccosh(B_END / y)
    b = y[:, None] * np.cosh(t_end[:, None] * T_X)
    g = t_end / np.pi * (theta_of_b(b) @ T_W)
    return g, y * np.exp(g), -energy * np.expm1(-2 * g)


def synthetic_table(n):
    b = np.linspace(0.0, B_MAX, n)
    return b, np.concatenate(([np.pi], deflection(b[1:], zbl, E_CM)))


# ---------------- forward solver against independent results ----------------
D = 0.2
b_test = np.array([0.02, 0.1, 0.5])
rutherford = 2 * np.arctan(D / (2 * b_test))
assert np.allclose(deflection(b_test, lambda r: E_CM * D / r, E_CM),
                   rutherford, rtol=1e-8)


def newton(t, s):
    r = np.hypot(s[0], s[1])
    pull = -zbl_slope(r) / (2 * E_CM * r)     # initial speed is 1, mass is 2E
    return [s[2], s[3], pull * s[0], pull * s[1]]


orbit = solve_ivp(newton, (0, 6.5), [-3.0, 0.05, 1.0, 0.0],
                  method="DOP853", rtol=1e-11, atol=1e-13)
theta_orbit = np.arctan2(orbit.y[3, -1], orbit.y[2, -1])
theta_integral = float(deflection(np.array([0.05]), zbl, E_CM)[0])
assert abs(theta_orbit - theta_integral) < 1e-6

# ---------------- pieces of the derivation ----------------
y_path = 0.05 * np.cosh(np.arccosh(B_END / 0.05) * T_X)
r_path = turning_point(y_path, zbl, E_CM)
root = np.sqrt(1 - zbl(r_path) / E_CM)
dy_dr = root - r_path * zbl_slope(r_path) / (2 * E_CM * root)
assert np.all(dy_dr > 0)
g_slope = 1 / (dy_dr * r_path) - 1 / y_path
theta_y_form = -2 * 0.05 * np.arccosh(B_END / 0.05) * (g_slope @ T_W)
assert abs(theta_y_form - theta_integral) < 1e-6

kernel = quad(lambda b: b / np.sqrt((b + 0.1) * (0.7 + b)), 0.1, 0.7,
              weight="alg", wvar=(-0.5, -0.5))[0]
assert abs(kernel - np.pi / 2) < 1e-8

g_coulomb = quad(lambda t: 2 * np.arctan(D / (2 * 0.1 * np.cosh(t))),
                 0, 40, limit=200)[0] / np.pi
assert abs(g_coulomb - np.arcsinh(D / 0.2)) < 1e-7

r_min = brentq(lambda r: zbl(r) - E_CM, 0.005, 0.3)
b_fine = np.geomspace(1e-7, 1.2, 3000)
theta_fine = deflection(b_fine, zbl, E_CM)
b_middle = np.sqrt(b_fine[1:] * b_fine[:-1])
r_min_log = np.exp(np.sum(-np.diff(theta_fine) * np.log(2 * b_middle)) / np.pi)
assert abs(r_min_log / r_min - 1) < 3e-4

# ---------------- inversion of the synthetic table ----------------
y_scan = np.linspace(0.005, 0.25, 99)


def worst_error(theta_of_b, r_limit):
    _, r, v = firsov(y_scan, theta_of_b)
    keep = r < r_limit
    return np.max(np.abs(v[keep] / zbl(r[keep]) - 1))


errors = {n: worst_error(fit_table(*synthetic_table(n)), 0.20)
          for n in (7, 13, 61)}
b_data, theta_data = synthetic_table(61)
theta_fit = fit_table(b_data, theta_data)
error_wide = worst_error(theta_fit, 0.25)
error_cut = worst_error(fit_table(b_data, theta_data, False), 0.25)
assert errors[61] < 0.01 and errors[61] < errors[7]
assert error_wide < 0.03 and error_cut > error_wide
r_min_found = firsov(1e-4, theta_fit)[1][0]
assert abs(r_min_found / r_min - 1) < 2e-3

# Recovered potential as a function of r, then used at half the energy.
_, r_knots, v_knots = firsov(np.geomspace(0.01, 0.7, 90), theta_fit)
assert np.all(np.diff(r_knots) > 0)
log_v = CubicSpline(r_knots, np.log(v_knots))
end_slope = float(log_v(r_knots[-1], 1))


def recovered(r):
    inside = log_v(np.clip(r, r_knots[0], r_knots[-1]))
    return np.exp(inside + end_slope * np.maximum(r - r_knots[-1], 0))


b_low = np.array([0.02, 0.05, 0.10, 0.15])
theta_low_true = deflection(b_low, zbl, E_CM / 2)
theta_low_found = deflection(b_low, recovered, E_CM / 2)
assert np.allclose(theta_low_found, theta_low_true, rtol=0.01)

# ---------------- propagation of errors in the angles ----------------
y_s, eta = 0.08, 0.01
g_s, r_s, v_s = (q[0] for q in firsov(y_s, theta_fit))
residual = []
for sign in (1, -1):
    scaled = fit_table(b_data, theta_data * (1 + sign * eta))
    _, r_new, v_new = firsov(y_s, scaled)
    residual.append(v_new[0] - zbl(r_new[0]))
shift_found = 0.5 * (residual[0] - residual[1])
shift_formula = eta * g_s * (2 * (E_CM - v_s) - r_s * zbl_slope(r_s))
assert abs(shift_found / shift_formula - 1) < 0.02

rng = np.random.default_rng(7)
NOISE = 0.02
y_noise = np.array([0.08, 0.14, 0.20])
trials = []
for _ in range(300):
    factor = np.exp(NOISE * rng.standard_normal(b_data.size))
    factor[0] = 1.0
    _, r_n, v_n = firsov(y_noise, fit_table(b_data, theta_data * factor))
    trials.append(v_n / zbl(r_n) - 1)
noise_rms = np.sqrt(np.mean(np.square(trials), axis=0))
r_noise = firsov(y_noise, theta_fit)[1]
assert np.all(noise_rms < 2 * NOISE)

# ---------------- sizes of neglected effects ----------------
speed = np.sqrt(2 * E_LAB * const.e / (M_ION * const.atomic_mass))
reduced_mass = M_ION * M_TARGET / (M_ION + M_TARGET) * const.atomic_mass
wave_number = reduced_mass * speed / const.hbar * 1e-9     # 1/nm
b_quantum = brentq(lambda b: wave_number * b * float(
    deflection(np.array([b]), zbl, E_CM)[0]) - 1, 0.1, 0.7)
assert b_quantum > B_MAX
thermal_speed = np.sqrt(const.k * 300 / (M_TARGET * const.atomic_mass))
thermal_spread = 2 * thermal_speed / speed
z_sum = Z_ION + Z_TARGET
loss = (0.35 * const.hbar * speed / (BOHR * 1e-9) / const.e * z_sum**(5 / 3)
        / (1 + 0.16 * z_sum**(1 / 3) * r_min / BOHR)**5)
LATTICE = 0.33                                # rough bcc Ta cell edge, nm
half_neighbour = LATTICE * np.sqrt(3) / 4
theta_half = float(deflection(np.array([half_neighbour]), zbl, E_CM)[0])

WELL_DEPTH, WELL_CENTRE, WELL_WIDTH = 4.0, 0.27, 0.05


def with_well(r):
    return zbl(r) - WELL_DEPTH * np.exp(-((r - WELL_CENTRE) / WELL_WIDTH)**2)


y_well = np.array([0.15, 0.25])
_, r_sign, v_sign = firsov(y_well, lambda b: deflection(b, with_well, E_CM))
_, r_abs, v_abs = firsov(
    y_well, lambda b: np.abs(deflection(b, with_well, E_CM)))
assert np.allclose(v_sign, with_well(r_sign), atol=1e-3)
assert with_well(r_sign[1]) < 0

# ---------------- printed results ----------------
print(f"Cu (Z={Z_ION}, {M_ION} u) on Ta (Z={Z_TARGET}, {M_TARGET} u)")
print(f"lab energy {E_LAB:.0f} eV, relative energy E {E_CM:.2f} eV")
print(f"ZBL screening length {SCREEN:.6f} nm")
print(f"Z1 Z2 e^2/(4 pi eps0) {STRENGTH:.2f} eV nm")
print(f"theta(0.05 nm): integral {theta_integral:.7f} rad, "
      f"trajectory {theta_orbit:.7f} rad")
print(f"table: {b_data.size} points, 0 to {B_MAX:.2f} nm")
for i in range(0, 61, 10):
    print(f"  b {b_data[i]:.2f} nm  theta {theta_data[i]:.6f} rad")
print(f"single inversion: y {y_s:.3f} nm, g {g_s:.5f}, "
      f"r {r_s:.5f} nm, V {v_s:.3f} eV")
print(f"r_min: V=E root {r_min:.6f} nm, log formula {r_min_log:.6f} nm")
print(f"r_min from 61-point table {r_min_found:.6f} nm")
print("r (nm), recovered V (eV), original V (eV), error (%)")
for r in (0.08, 0.10, 0.125, 0.15, 0.20, 0.25):
    v_r, v_o = float(recovered(r)), float(zbl(r))
    print(f"  {r:.3f}  {v_r:.4f}  {v_o:.4f}  {100 * (v_r / v_o - 1):+.4f}")
for n, err in errors.items():
    print(f"{n} points: largest V error on the y scan for r<0.20 nm {100 * err:.4f} %")
print(f"61 points, r<0.25 nm: with tail {100 * error_wide:.3f} %, "
      f"without tail {100 * error_cut:.2f} %")
print(f"prediction at E/2 = {E_CM / 2:.2f} eV: b (nm), found, true (rad)")
for b, found, true in zip(b_low, theta_low_found, theta_low_true):
    print(f"  {b:.2f}  {found:.6f}  {true:.6f}")
print(f"all angles +{100 * eta:.0f} %, r {r_s:.4f} nm: V shift "
      f"{shift_found:.4f} eV, formula {shift_formula:.4f} eV")
print(f"random angle noise {100 * NOISE:.0f} % rms, 300 trials:")
for r, rms in zip(r_noise, noise_rms):
    print(f"  r {r:.4f} nm: V error {100 * rms:.2f} % rms")
print(f"ion speed {speed:.4e} m/s, wave number k {wave_number:.4e} 1/nm")
print(f"k b theta = 1 at b {b_quantum:.4f} nm")
print(f"thermal energy spread at 300 K {100 * thermal_spread:.3f} % rms")
print(f"electronic loss on a straight path at b = r_min (Firsov estimate) {loss:.2f} eV, "
      f"{100 * loss / E_CM:.2f} % of E")
print(f"Ta cell edge (rough) {LATTICE:.2f} nm, half neighbour distance "
      f"{half_neighbour:.4f} nm")
print(f"theta at half neighbour distance {theta_half:.4f} rad")
print(f"added Gaussian well: depth {WELL_DEPTH:.1f} eV, centre "
      f"{WELL_CENTRE:.2f} nm, width {WELL_WIDTH:.2f} nm")
for i in range(2):
    print(f"  signed: r {r_sign[i]:.5f} nm, V {v_sign[i]:.4f} eV, "
          f"original {with_well(r_sign[i]):.4f} eV")
    print(f"  |theta|: r {r_abs[i]:.5f} nm, V {v_abs[i]:.4f} eV, "
          f"original {with_well(r_abs[i]):.4f} eV")
print("every check passed")
```

Output:

```
Cu (Z=29, 63.546 u) on Ta (Z=73, 180.948 u)
lab energy 1000 eV, relative energy E 740.09 eV
ZBL screening length 0.009656 nm
Z1 Z2 e^2/(4 pi eps0) 3048.40 eV nm
theta(0.05 nm): integral 1.5093918 rad, trajectory 1.5093918 rad
table: 61 points, 0 to 0.30 nm
  b 0.00 nm  theta 3.141593 rad
  b 0.05 nm  theta 1.509392 rad
  b 0.10 nm  theta 0.482596 rad
  b 0.15 nm  theta 0.116301 rad
  b 0.20 nm  theta 0.028958 rad
  b 0.25 nm  theta 0.008169 rad
  b 0.30 nm  theta 0.002499 rad
single inversion: y 0.080 nm, g 0.20948, r 0.09864 nm, V 253.310 eV
r_min: V=E root 0.075301 nm, log formula 0.075303 nm
r_min from 61-point table 0.075301 nm
r (nm), recovered V (eV), original V (eV), error (%)
  0.080  589.0711  589.0792  -0.0014
  0.100  239.0141  239.0206  -0.0027
  0.125  87.7055  87.7112  -0.0064
  0.150  35.8846  35.8900  -0.0150
  0.200  7.6075  7.6130  -0.0735
  0.250  1.9529  1.9593  -0.3286
7 points: largest V error on the y scan for r<0.20 nm 5.5738 %
13 points: largest V error on the y scan for r<0.20 nm 0.0564 %
61 points: largest V error on the y scan for r<0.20 nm 0.0705 %
61 points, r<0.25 nm: with tail 0.308 %, without tail 11.41 %
prediction at E/2 = 370.05 eV: b (nm), found, true (rad)
  0.02  2.568996  2.568995
  0.05  1.758225  1.758223
  0.10  0.714393  0.714391
  0.15  0.209034  0.209032
all angles +1 %, r 0.0986 nm: V shift 4.2879 eV, formula 4.2878 eV
random angle noise 2 % rms, 300 trials:
  r 0.0986 nm: V error 1.42 % rms
  r 0.1443 nm: V error 0.89 % rms
  r 0.2010 nm: V error 0.79 % rms
ion speed 5.5106e+04 m/s, wave number k 4.0808e+04 1/nm
k b theta = 1 at b 0.4728 nm
thermal energy spread at 300 K 0.426 % rms
electronic loss on a straight path at b = r_min (Firsov estimate) 14.27 eV, 1.93 % of E
Ta cell edge (rough) 0.33 nm, half neighbour distance 0.1429 nm
theta at half neighbour distance 0.1429 rad
added Gaussian well: depth 4.0 eV, centre 0.27 nm, width 0.05 nm
  signed: r 0.15336 nm, V 32.0392 eV, original 32.0392 eV
  |theta|: r 0.15361 nm, V 34.3328 eV, original 31.7732 eV
  signed: r 0.24976 nm, V -1.4239 eV, original -1.4239 eV
  |theta|: r 0.25043 nm, V 2.5138 eV, original -1.4938 eV
every check passed
```
